\section*{Symmetry Rules for the Antisymmetric Exchange Vector of a Spin Pair}

Suppose the coupling of two spins is fitted to a spectrum with all three components of an antisymmetric exchange vector left free. If the surroundings have a mirror plane that maps the pair onto itself, the vector must either point along the normal of that plane or lie within the plane, and a fit that violates this, with both spins referred to the same axes, describes a different structure. The opposite shortcut also fails: the absence of an inversion centre does not guarantee that the vector exists. Both errors are avoided by working out how the vector transforms under the operations that preserve the pair.

Let spins $\mathbf S_A$ and $\mathbf S_B$, of any length, sit at points $A$ and $B$ with midpoint $C$. The part of their Hamiltonian that is linear in each spin is
\begin{equation}
H=\sum_{ab}J_{ab}S_A^aS_B^b ,\qquad
J_{ab}=J\,\delta_{ab}+\Gamma_{ab}+\sum_k\epsilon_{abk}D_k ,
\end{equation}
where $J=\tfrac13\sum_aJ_{aa}$, the real matrix $\Gamma$ is symmetric and traceless, and the last term is the antisymmetric part. The pair is counted once, and positive $J$ is antiferromagnetic. Since $(\mathbf S_A\times\mathbf S_B)_k=\sum_{ab}\epsilon_{kab}S_A^aS_B^b$ and $\epsilon_{abk}=\epsilon_{kab}$, the antisymmetric part of $H$ is
\begin{equation}
H_D=\mathbf D\cdot(\mathbf S_A\times\mathbf S_B),\qquad
D_k=\tfrac12\sum_{ab}\epsilon_{kab}J_{ab}.
\end{equation}
The factor $\tfrac12$ follows from $\sum_{ab}\epsilon_{kab}\epsilon_{lab}=2\delta_{kl}$.

Two properties of $H_D$ matter at once. Spin components on different sites commute, so $\mathbf S_B\times\mathbf S_A=-\mathbf S_A\times\mathbf S_B$. The same energy written with the sites in the other order therefore has the opposite vector, $\mathbf D_{BA}=-\mathbf D_{AB}$, and a value of $\mathbf D$ has no meaning until the order is stated. Time reversal changes the sign of both spins and leaves their product unchanged, so it does not forbid $\mathbf D$. In surroundings without ordered moments or an applied magnetic field, $\mathbf D$ vanishes if there is no spin–orbit coupling, because spins can then be rotated independently of space. With spin–orbit coupling, the restrictions derived here come from spatial symmetry.

A classical pair shows what the vector does. Take spins of length $S$ at an angle $\theta$, with $J>0$ and $\Gamma$ neglected. The energy is lowest when $\mathbf S_A\times\mathbf S_B$ points against $\mathbf D$, and then
\begin{equation}
\frac{E}{S^2}=J\cos\theta-|\mathbf D|\sin\theta ,\qquad
\frac{1}{S^2}\frac{dE}{d\theta}=-J\sin\theta-|\mathbf D|\cos\theta=0 .
\end{equation}
The minimum lies at $\theta=\pi-\arctan(|\mathbf D|/J)$. The spins cant away from antiparallel alignment in the plane perpendicular to $\mathbf D$. In this estimate the direction of $\mathbf D$ fixes the plane of canting, and its sign fixes the sense. The energy that favours this plane over antiparallel spins along $\mathbf D$ is only about $S^2|\mathbf D|^2/2J$. The neglected $\Gamma$ can be of the same order, so in a real pair the preferred plane depends on $\Gamma$ as well.

Now let $g$ be a spatial operation that maps the pair onto itself, and let $R$ be its orthogonal matrix. Spin–orbit coupling ties spin to space, so $g$ must act on both. Spin is an axial vector, like a circulating current: a proper rotation turns it in the usual way, while inversion leaves it unchanged. Any improper $R$ is inversion times the proper rotation $-R$, so in both cases the spin turns with
\begin{equation}
M=\det(R)\,R,\qquad \det M=(\det R)^3\det R=1 .
\end{equation}
Let $U$ be the unitary operator of $g$ on the quantum states. In the transformed state the spin at the image site $g(i)$ has the rotated value of the spin formerly at $i$. Hence
\begin{equation}
U^\dagger\mathbf S_{g(i)}U=M\mathbf S_i
\quad\Longrightarrow\quad
U\mathbf S_iU^\dagger=M^{T}\mathbf S_{g(i)} ,
\end{equation}
where the second form follows on multiplying by $U$ and $U^\dagger$ and using $M^{-1}=M^T$.

The cross product needs one identity. For any $3\times3$ matrix $N$, the definition of the determinant gives $\sum_{ijk}\epsilon_{ijk}N_{il}N_{jm}N_{kn}=\det N\,\epsilon_{lmn}$. Multiply by $N_{pn}$ and sum over $n$. If $N$ is orthogonal, $\sum_nN_{kn}N_{pn}=\delta_{kp}$, and
\begin{equation}
\sum_{ij}\epsilon_{ijp}N_{il}N_{jm}=\det N\sum_n\epsilon_{lmn}N_{pn}.
\end{equation}
Contracting with $a_lb_m$ gives $(N\mathbf a)\times(N\mathbf b)=\det N\,N(\mathbf a\times\mathbf b)$. The order of $a_l$ and $b_m$ was never changed, so this holds for spin operators too. With $N=M^T$ and $\det M^T=1$,
\begin{align}
UH_DU^\dagger
&=\mathbf D\cdot\big[(M^T\mathbf S_{g(A)})\times(M^T\mathbf S_{g(B)})\big]\nonumber\\
&=\mathbf D\cdot M^T(\mathbf S_{g(A)}\times\mathbf S_{g(B)})
=(M\mathbf D)\cdot(\mathbf S_{g(A)}\times\mathbf S_{g(B)}).
\end{align}
If $g$ leaves each site in place, the last product is $\mathbf S_A\times\mathbf S_B$. If $g$ exchanges the sites, it is $-\mathbf S_A\times\mathbf S_B$. Let $\sigma=+1$ in the first case and $\sigma=-1$ in the second. An environment moved by $g$ then produces the vector
\begin{equation}
\mathbf D'=\sigma(g)\det(R)\,R\,\mathbf D .
\label{eq:law}
\end{equation}
If the environment is symmetric under $g$, moving it changes nothing, so $\mathbf D'=\mathbf D$ and
\begin{equation}
\mathbf D=\sigma(g)\det(R)\,R\,\mathbf D .
\label{eq:master}
\end{equation}
This is the condition from which all the rules follow. The environment includes every atom, field and ordered moment that influences the coupling. A mirror of the atomic positions that is broken by an applied field or by magnetic order qualifies only if the mirror combined with time reversal remains a symmetry. In that case the same condition holds, because $H_D$ is even under time reversal. A uniform magnetic field lying in the mirror plane is an example.

Put $C$ at the origin and $AB$ along $z$. An operation preserving the pair sends the unit vector $\hat{\mathbf z}$ to $\pm\hat{\mathbf z}$, and acts in the $xy$ plane as a rotation or a reflection. This leaves four families. With $\hat{\mathbf z}$ preserved, $R$ is a rotation about $AB$ or a mirror containing $AB$. With $\hat{\mathbf z}$ reversed, a reflection of the $x,y$ coordinates across a line through $C$ gives a twofold axis along that line, perpendicular to $AB$, and a rotation of the $x,y$ coordinates gives an improper rotation about $AB$.

For a rotation $C_\varphi$ about $AB$, $M=C_\varphi$ and $\sigma=+1$. With $D_+=D_x+iD_y$, equation (\ref{eq:master}) reads
\begin{equation}
D_z=D_z,\qquad D_+=e^{i\varphi}D_+ .
\end{equation}
The first equation imposes nothing. The second forces $D_+=0$ unless $\varphi$ is a multiple of $2\pi$. An $n$-fold axis along $AB$, with $n\ge2$, therefore requires $\mathbf D\parallel AB$.

For a mirror containing $AB$, let $\hat{\mathbf n}$ be the unit normal. Then $R=1-2\hat{\mathbf n}\hat{\mathbf n}^T$, $\det R=-1$ and $\sigma=+1$, so
\begin{equation}
\mathbf D=-\mathbf D+2\hat{\mathbf n}(\hat{\mathbf n}\cdot\mathbf D)
\quad\Longrightarrow\quad
\mathbf D=\hat{\mathbf n}(\hat{\mathbf n}\cdot\mathbf D).
\end{equation}
The vector is perpendicular to the mirror plane. A polar vector would have to lie in the plane, so treating $\mathbf D$ as polar would give the wrong direction here.

For a twofold axis through $C$ along a unit vector $\hat{\mathbf u}\perp AB$, $R=2\hat{\mathbf u}\hat{\mathbf u}^T-1$ and $\det R=1$, but the sites are exchanged and $\sigma=-1$. Hence
\begin{equation}
\mathbf D=\mathbf D-2\hat{\mathbf u}(\hat{\mathbf u}\cdot\mathbf D)
\quad\Longrightarrow\quad \hat{\mathbf u}\cdot\mathbf D=0 .
\end{equation}
The vector is perpendicular to the axis, and two components remain. Without the exchange sign the same axis would have forced $\mathbf D$ to lie along it.

The last family is $R=C_\varphi\,m$, where $m=\mathrm{diag}(1,1,-1)$ is the mirror perpendicular to $AB$. Here $\det R=-1$ and $-m=\mathrm{diag}(-1,-1,1)=C_\pi$, so $M=C_{\varphi+\pi}$. The sites are exchanged, $\sigma=-1$, and
\begin{equation}
D_z=-D_z,\qquad D_+=-e^{i(\varphi+\pi)}D_+=e^{i\varphi}D_+ .
\label{eq:improper}
\end{equation}
The component along $AB$ vanishes for every $\varphi$. The transverse part survives for $\varphi=0$ alone. That case is the mirror plane through $C$ perpendicular to $AB$, for which $\mathbf D$ lies in the plane. The case $\varphi=\pi$ is inversion, $R=-1$, and gives $\mathbf D=0$.

These results contain Moriya's five rules: an inversion centre at $C$ gives $\mathbf D=0$; a perpendicular mirror through $C$ gives $\mathbf D\perp AB$; a mirror containing $AB$ gives $\mathbf D$ normal to it; a perpendicular twofold axis through $C$ gives $\mathbf D$ normal to that axis; and an $n$-fold axis along $AB$ gives $\mathbf D\parallel AB$. Equation (\ref{eq:improper}) adds a case that the five do not name separately. A fourfold improper axis, $\varphi=\pi/2$, also gives $\mathbf D=0$, although its group contains no inversion.

When several operations are present, each imposes its condition and the allowed vectors are those that satisfy all of them. Write $\Lambda(g)=\sigma(g)\det(R_g)R_g$. Both signs multiply when operations are combined, so $\Lambda(g)\Lambda(h)=\Lambda(gh)$. For a finite group $G$ with $|G|$ elements, define
\begin{equation}
P=\frac1{|G|}\sum_{g\in G}\Lambda(g).
\end{equation}
For any $h$ in $G$, $\Lambda(h)P=P$, because multiplication by $h$ merely reorders the sum. Thus $P\mathbf v$ is allowed for every vector $\mathbf v$. Conversely, an allowed vector satisfies $P\mathbf D=\mathbf D$. So $P$ projects onto the allowed space, and its trace is the number of free components. For the mirrors $xy$ and $xz$ together, the group also contains the identity and the twofold axis $x$, and
\begin{align}
P&=\tfrac14\big[\mathrm{diag}(1,1,1)+\mathrm{diag}(1,1,-1)\nonumber\\
&\qquad+\mathrm{diag}(-1,1,-1)+\mathrm{diag}(-1,1,1)\big]
=\mathrm{diag}(0,1,0).
\end{align}
One component is left, along $y$.

The symmetric part of the coupling behaves differently. Let $K=J\,1+\Gamma$. Transforming both spins replaces $K$ by $MKM^T$. An exchange of sites then transposes this matrix, which changes nothing because it is symmetric. The condition is $K=MKM^T$, without $\sigma$. For inversion $M=1$, and all six components of $K$ remain allowed. An inversion centre removes the antisymmetric exchange but does not by itself make the coupling isotropic.

The inversion rule concerns a centre at the midpoint of the pair, not any centre in the crystal. An operation that carries the pair to another pair relates two vectors, $\mathbf D_{g(A)g(B)}=M\mathbf D_{AB}$. Consider a chain with sites $\ldots,-1,0,1,\ldots$ and an inversion centre at site 0. Since $M=1$,
\begin{equation}
\mathbf D_{0,1}=\mathbf D_{0,-1}=-\mathbf D_{-1,0}.
\end{equation}
The two neighbouring bonds, read in the same direction along the chain, have opposite vectors, which need not vanish. If translation by one site is also a symmetry, then $\mathbf D_{-1,0}=\mathbf D_{0,1}$ and both are zero. This agrees with the first rule, because that translation combined with the inversion at site 0 is an inversion about a bond midpoint.

The derivation also assumes that both spins are referred to one common frame. If the two spins are given different local axes, as can be done for the effective spins of low-lying doublets, an apparent antisymmetric term can arise. Let the true coupling be $J\,\mathbf S_A\cdot\mathbf S_B$ and write $\mathbf S_B=Q\tilde{\mathbf S}_B$, where $Q$ rotates by $\alpha$ about the unit vector $\hat{\mathbf n}$. Then $Q\mathbf v=\cos\alpha\,\mathbf v+(1-\cos\alpha)\hat{\mathbf n}(\hat{\mathbf n}\cdot\mathbf v)+\sin\alpha\,\hat{\mathbf n}\times\mathbf v$, and the last term gives
\begin{equation}
J\sin\alpha\;\mathbf S_A\cdot(\hat{\mathbf n}\times\tilde{\mathbf S}_B)
=-J\sin\alpha\;\hat{\mathbf n}\cdot(\mathbf S_A\times\tilde{\mathbf S}_B).
\end{equation}
The apparent vector $-J\sin\alpha\,\hat{\mathbf n}$ comes from the choice of axes. For spins that transform as axial vectors, the rules apply after the local frames have been brought back to a common one. In separate frames the symmetry condition generally involves the whole matrix $J_{ab}$, and its antisymmetric part cannot always be treated alone. The effective spin of a doublet need not transform as an axial vector at all. If the two states have angular momentum $\pm\tfrac32$ along $AB$, a threefold rotation about $AB$ multiplies both by $-1$. It then leaves every component of the effective spin unchanged and places no restriction on $\mathbf D$.

A microscopic model shows the rules at work without having an exchange vector among its inputs. Sites $A$ and $B$ lie at $z=-3$ and $z=+3$ bohr. Each carries one $s$ orbital at energy zero with repulsion $U=0.50$ hartree for double occupation. Ligands carry empty $p$ shells at 0.50 hartree with spin–orbit coupling $\lambda\,\mathbf L\cdot\mathbf S$, $\lambda=0.10$ hartree. Hopping over a distance $r$ is set by $V(r)=0.08\,e^{-r^2/(2\cdot3^2)}$ hartree, with $r$ in bohr. It is $-V$ between the sites, $V$ times the direction cosines from site to ligand, and $+V$ and $-V/2$ for $\sigma$ and $\pi$ coupling between ligands. Repulsion on the ligands and further orbitals on the sites are left out, so the numbers illustrate symmetry and describe no particular material.

The two-electron Hamiltonian is diagonalized in the full space of these orbitals. Let $X$ be the $4\times4$ matrix of overlaps between the four lowest states and the four states with one electron on each site, and let $E$ be the diagonal matrix of their energies. With the symmetrically orthogonalized matrix $Y=X(X^\dagger X)^{-1/2}$, the spin Hamiltonian is $H_{\rm eff}=YEY^\dagger$. For spin $\tfrac12$, $\mathrm{Tr}(S^aS^c)=\tfrac12\delta_{ac}$ on each site, so $\mathrm{Tr}(S_A^aS_B^bS_A^cS_B^d)=\tfrac14\delta_{ac}\delta_{bd}$ and $J_{ab}=4\,\mathrm{Tr}(H_{\rm eff}S_A^aS_B^b)$.

Two ligands at $(3,1,1)$ and $(0,3,-2)$ bohr leave the pair without symmetry. The result is $J=1049$ and $\mathbf D=(-67.95,\,58.03,\,-4.52)$ microhartree. The smallest squared singular value of $X$ is 0.98, so the low states are well described by two localized spins. With $\lambda=0$ the vector vanishes within the tested limit of $10^{-12}$ hartree.

Moving these two ligands tests equation (\ref{eq:law}) before any symmetry is imposed. For a threefold rotation about $AB$ the law predicts
\begin{align}
D'_x&=-\tfrac12(-67.95)-\tfrac{\sqrt3}{2}(58.03)=-16.28,\nonumber\\
D'_y&=\tfrac{\sqrt3}{2}(-67.95)-\tfrac12(58.03)=-87.86
\end{align}
microhartree, with $D'_z=-4.52$. The recomputed vector is $(-16.275,-87.862,-4.517)$, equal within the rounding of the inputs. Inversion reverses all three components, as $M=1$ and $\sigma=-1$ require.

Adding the images of the two ligands under chosen operations creates symmetric environments. The mirror $xz$, which contains $AB$, leaves $\mathbf D=(0,\,144.2,\,0)$ microhartree, along its normal. Here $D_y$ is 3.92 meV and $J=1195$ microhartree, so $|\mathbf D|/J=144.2/1195=0.121$. In the classical estimate above this would cant the spins by $\arctan0.121\approx6.9^\circ$ from antiparallel. Keeping $\Gamma$ leaves this angle at $6.9^\circ$. However, $\Gamma_{yy}=+4.4$ microhartree is comparable to $|\mathbf D|^2/2J=8.7$ microhartree, and it lowers the preference for the $xz$ plane from $8.7\,S^2$ to about $2.2\,S^2$ microhartree. The twofold axis $x$ leaves $(0,\,134.7,\,2.6)$, and the twofold axis along $AB$ leaves $(0,\,0,\,-7.3)$ microhartree. The fourfold improper axis gives zero in an environment of eight ligands that was checked to have no inversion centre. The numerical output lists the remaining cases. Forbidden components are at most about $10^{-16}$ hartree, whereas each allowed one exceeds $10^{-9}$ hartree.

The component along $AB$ is small in the asymmetric case, and the mirror rule explains part of this. A single ligand and the two sites lie in a common plane. That plane is a mirror of the three-centre model, so the ligand on its own gives a vector normal to the plane and hence perpendicular to $AB$. A finite $D_z$ needs at least two ligands acting together. In this model the joint contribution comes from hopping between ligands: without that hopping, $D_z$ falls below $0.001$ microhartree. Symmetry does not say how large it must be.

Nor does it allow the vectors of separate ligand groups to be added. Three rotated copies of the original pair of ligands would give $3\times(-4.52)=-13.6$ microhartree along $AB$ if their contributions were additive. The six-ligand calculation gives $+14.1$, with the opposite sign. Equation (\ref{eq:master}) correctly places this vector along the axis, but its sign and length depend on the whole environment and have to be calculated or measured.

\section*{Calculated quantities}
\begin{verbatim}
site distance d = 6.0 bohr
site repulsion U = 0.50 hartree
ligand level = 0.50 hartree
hopping prefactor = 0.08 hartree
hopping Gaussian range = 3.0 bohr
ligand spin-orbit constant = 0.10 hartree
seed ligand 1 (x, y, z) = (3.0, 1.0, 1.0) bohr
seed ligand 2 (x, y, z) = (0.0, 3.0, -2.0) bohr
inversion: allowed antisymmetric components = 0
inversion: allowed symmetric components = 6
no symmetry: D (x, y, z) = (-67.9529, 58.0254, -4.5168) microhartree
no symmetry: isotropic J = 1048.904 microhartree
no symmetry: smallest model-space weight = 0.9808
no spin-orbit: |D| below 1e-12 hartree = True
D recomputed after moving the asymmetric environment, microhartree:
  inversion: (67.9529, -58.0254, 4.5168)
  mirror perpendicular to AB: (-67.9529, 58.0254, 4.5168)
  mirror xz containing AB: (67.9529, 58.0254, 4.5168)
  twofold axis x: (67.9529, 58.0254, -4.5168)
  twofold axis AB: (67.9529, -58.0254, -4.5168)
  threefold axis AB: (-16.2750, -87.8617, -4.5168)
  fourfold axis AB: (-58.0254, -67.9529, -4.5168)
  improper threefold AB: (-16.2750, -87.8617, 4.5168)
  improper fourfold AB: (-58.0254, -67.9529, 4.5168)
  improper sixfold AB: (-84.2280, -29.8362, 4.5168)
largest transformation-law error = 1.1e-16 hartree
D in symmetric environments (x, y, z), microhartree:
  inversion, 4 ligands: (0.0000, 0.0000, 0.0000)
  mirror perpendicular to AB, 4 ligands: (-155.2045, 128.1596, 0.0000)
  mirror xz containing AB, 4 ligands: (0.0000, 144.2162, 0.0000)
  twofold axis x, 4 ligands: (0.0000, 134.7393, 2.5676)
  twofold axis AB, 4 ligands: (0.0000, 0.0000, -7.2927)
  threefold axis AB, 6 ligands: (0.0000, 0.0000, 14.1285)
  improper fourfold AB, 8 ligands: (0.0000, 0.0000, 0.0000)
  both mirrors, 8 ligands: (0.0000, 414.7927, 0.0000)
largest forbidden component = 1.1e-16 hartree
improper fourfold case has inversion centre = False
containing mirror: isotropic J = 1194.670 microhartree
containing mirror: D_y = 144.2162 microhartree
containing mirror: D_y = 3.92432 meV
containing mirror: |D|/|J| = 0.12072
\end{verbatim}
